# Screening, Depletion and Tunnelling in a BaTiO₃/Nb:SrTiO₃ Junction

## Question

A metal, a BaTiO₃ film of thickness $d$ and a thick n-type Nb:SrTiO₃ crystal are stacked along $x$. The film occupies $0<x<d$. The outer contacts are short-circuited, the polarisation is uniform and perpendicular to the film, and there is no free or trapped charge at the interfaces. All donors, of density $N$, are ionised.

The displacement $D$ is positive towards SrTiO₃, and $e>0$. The potential $\phi$ is zero in bulk SrTiO₃ and $\psi$ at its surface. Electron energies are measured from the common Fermi level. The bulk SrTiO₃ conduction-band edge is $\zeta$. The BaTiO₃ edge lies $\Delta_c$ above the SrTiO₃ edge at their interface, and $\Phi_m$ above the metal Fermi level when the metal carries no surface charge. Use

$$
E_f=\frac{1}{2\varepsilon_f}\left(\frac{D^3}{P_s^2}-D\right),\qquad
E_s=\frac{D}{\varepsilon_s}+\beta D^3
$$

for the fields in BaTiO₃ and SrTiO₃. The potential drop in the metal is $Dl_m/\varepsilon_0$, where $l_m$ is its effective screening length.

The inputs are rough typical values:

- $T=300$ K, $d=4.0$ nm, $l_m=0.005$ nm
- $P_s=40\ \mu\mathrm{C/cm^2}$, $\varepsilon_f=40\varepsilon_0$
- $\varepsilon_s=300\varepsilon_0$, $\beta=7.0\times10^9\ \mathrm{V\,m^5/C^3}$
- $\Phi_m=0.60$ eV, $\Delta_c=0.30$ eV
- tunnelling mass $m=0.7m_e$ in both oxides

The SrTiO₃ electrons occupy three parabolic bands with light mass $0.7m_e$ and heavy mass $7m_e$, giving a total density-of-states mass of $3.137m_e$.

**(a)** Relate $D$ to $\psi$ in SrTiO₃. Find the depletion width and band bending when the surface is fully depleted.

**(b)** Derive the equation that fixes $D$, and the condition for a stable state.

**(c)** Solve it numerically for $N=3\times10^{20}\ \mathrm{cm^{-3}}$, and find how the depletion changes with doping. Below what doping does the depleted film lose its local single-domain stability?

**(d)** Determine how polarisation reversal changes the width and height of the barrier at the Fermi level. Evaluate the tunnelling exponents.

**(e)** Does the Fermi-level exponent give the conductance ratio at 300 K? Discuss the main limits of the model.

## Model answers

### (a) Screening in SrTiO₃

Let $n(\phi)$ be the electron density. Gauss's law and the definition of potential give

$$
\frac{dD}{dx}=e(N-n),\qquad E_s=-\frac{d\phi}{dx}.
$$

Multiply the first equation by $E_s$ and substitute the second on the right:

$$
E_s\frac{dD}{dx}=-e(N-n)\frac{d\phi}{dx}
=e(n-N)\frac{d\phi}{dx}.
$$

Both sides are now total derivatives. Define

$$
U(D)=\int_0^D E_s\,dD'=\frac{D^2}{2\varepsilon_s}+\frac{\beta D^4}{4}.
$$

In local equilibrium the kinetic chemical potential is $-\zeta+e\phi$. At fixed temperature the electron-gas pressure obeys $dp=n\,d\mu$, hence $dp/d\phi=en$. Integration from the bulk, where $D=\phi=0$, to the surface gives

$$
U(D)=p(\psi)-p(0)-eN\psi. \tag{1}
$$

The sign of $D$ selects the branch. For $D>0$ the field points into the crystal, so the potential falls from a positive $\psi$ to zero and electrons accumulate. For $D<0$, $\psi$ is negative and electrons are repelled.

If the surface is fully depleted, $p(\psi)\simeq0$. Equation (1) then becomes $-eN\psi=U+p(0)$, or

$$
|\psi|=\frac{U(D)+p(0)}{eN}. \tag{2}
$$

The total charge per area in SrTiO₃ is $\int e(N-n)\,dx=0-D=|D|$. Replacing it by a layer of density $eN$ defines the depletion width

$$
W=\int\left(1-\frac nN\right)dx=\frac{|D|}{eN}. \tag{3}
$$

Equation (2) requires the surface band edge to lie many $k_BT$ above the Fermi level. It also excludes holes, so $e|\psi|$ must stay below the gap, about 3.2 eV.

With $\beta=0$ and $p(0)$ neglected, inserting $|D|=eNW$ in (2) gives $|\psi|=eNW^2/(2\varepsilon_s)$. This is the ordinary Schottky result, with $W\propto N^{-1/2}$ at fixed bending. A ferroelectric instead tends to hold $D$ fixed. In that limit $W\propto N^{-1}$.

### (b) Self-consistency and stability

With no interface charge, the same $D$ appears at the metal surface, in BaTiO₃ and at the SrTiO₃ surface. The metal carries charge $+D$ per area and SrTiO₃ carries $-D$.

The potential at the metal surface is lower than in its interior by $Dl_m/\varepsilon_0$. An electron's energy is raised accordingly, so the BaTiO₃ edge at $x=0$ is

$$
E_L=\Phi_m+\frac{eDl_m}{\varepsilon_0}.
$$

Across the film the potential falls by $dE_f$, so the edge rises by $edE_f$. At $x=d$ it must also lie $\Delta_c$ above the SrTiO₃ edge $\zeta-e\psi$:

$$
E_R=E_L+edE_f=\zeta-e\psi+\Delta_c.
$$

Substituting $E_L$, collecting the potential drops and dividing by $e$ gives

$$
V(D)\equiv\psi(D)+\frac{Dl_m}{\varepsilon_0}+dE_f(D)
=V_0,\qquad
V_0=\frac{\zeta+\Delta_c-\Phi_m}{e}. \tag{4}
$$

For stability we need the energy as a function of $D$. Relative to neutral bulk, the free energy per area of SrTiO₃ is

$$
\Omega=\int\left[U+f(n)-f(N)-\mu_0(n-N)\right]dx,
$$

where $f$ is the electron free-energy density and $\mu_0=-\zeta$. Use $f(n)=n(\mu_0+e\phi)-p(\phi)$ and $f(N)=N\mu_0-p(0)$. The terms in $\mu_0$ cancel, leaving the integrand $U+en\phi-p(\phi)+p(0)$. Equation (1), applied at each depth, replaces $U$ by $p(\phi)-p(0)-eN\phi$. The integrand becomes $e(n-N)\phi=-\phi\,dD/dx$, and so

$$
\Omega(D)=-\int_D^0\psi(D')\,dD'=\int_0^D\psi(D')\,dD'.
$$

The metal and film add $D^2l_m/(2\varepsilon_0)$ and $d\int_0^D E_f\,dD'$. Before charge flows, the SrTiO₃ Fermi level lies at $\Phi_m-\Delta_c-\zeta=-eV_0$ above that of the metal. Moving $D/e$ electrons per area from metal to SrTiO₃ therefore costs $-V_0D$. The total energy $\mathcal F$ obeys

$$
\frac{d\mathcal F}{dD}=V(D)-V_0,\qquad
\frac{d^2\mathcal F}{dD^2}=\frac{dV}{dD}.
$$

Equilibrium reproduces (4). A state is stable against a uniform change of $D$ if $dV/dD>0$, that is, if $V(D)$ crosses $V_0$ while rising.

### (c) Numerical states and doping

At $N=3\times10^{20}\ \mathrm{cm^{-3}}$ the Fermi-gas density gives $\zeta=-0.0389$ eV, so

$$
V_0=-0.0389+0.30-0.60=-0.3389\ \mathrm V.
$$

A scan of $V(D)-V_0$ between $\pm50\ \mu\mathrm{C/cm^2}$ finds two rising crossings:

$$
D_-=-31.93,\qquad D_+=+30.86\ \mu\mathrm{C/cm^2}.
$$

The terms of (4), in the order SrTiO₃, metal, BaTiO₃, are

$$
\begin{aligned}
D_-:&\quad -0.813-0.180+0.654=-0.339\ \mathrm V,\\
D_+:&\quad +0.192+0.174-0.706=-0.340\ \mathrm V.
\end{aligned}
$$

The last digit reflects rounding. In both states the film field opposes the polarisation. Since $P=D-\varepsilon_0E_f$, the polarisations are $-32.07$ and $+31.02\ \mu\mathrm{C/cm^2}$, within 1% of $D$.

For the depleted state, $D=-0.3193\ \mathrm{C/m^2}$ and $eN=4.81\times10^7\ \mathrm{C/m^3}$. Hence

$$
W=\frac{0.3193}{4.81\times10^7}\ \mathrm m=6.64\ \mathrm{nm},
$$

$$
U=(1.92+1.82)\times10^7=3.74\times10^7\ \mathrm{J/m^3}.
$$

Thus $U/(eN)=0.778$ V. The remaining 0.035 V of the 0.813 V bending is the pressure term $p(0)/(eN)$. The two parts of $U$ are nearly equal, so the field dependence of the permittivity cannot be dropped. Solving again with $\beta=0$ gives a bending of only 0.538 V.

The same calculation at other dopings gives the following depleted states. The last column is the total barrier width at the Fermi level, used in part (d).

| $N$ (cm⁻³) | $W$ (nm) | $\psi$ (V) | Barrier (nm) |
|---:|---:|---:|---:|
| $1.5\times10^{20}$ | 11.24 | −0.989 | 16.25 |
| $2\times10^{20}$ | 9.11 | −0.928 | 12.91 |
| $3\times10^{20}$ | 6.64 | −0.813 | 9.71 |
| $5\times10^{20}$ | 4.34 | −0.646 | 7.11 |
| $1\times10^{21}$ | 2.35 | −0.441 | 5.16 |

Between the first and last rows $N$ rises by a factor 6.7, while $W$ falls by 4.8. The difference is the response of the film: $|D|=eNW$ rises from about 27 to $38\ \mu\mathrm{C/cm^2}$ as screening improves. Fixed-polarisation scaling would miss this.

The local stiffness of BaTiO₃ is

$$
\frac{dE_f}{dD}=\frac{1}{2\varepsilon_f}\left(\frac{3D^2}{P_s^2}-1\right).
$$

It vanishes at $D_t=P_s/\sqrt3=23.09\ \mu\mathrm{C/cm^2}$, where

$$
|E_t|=\frac{D_t}{2\varepsilon_f}\left(1-\frac13\right)
=\frac{P_s}{3\sqrt3\,\varepsilon_f}=2.17\ \mathrm{MV/cm}.
$$

For $|D|<D_t$ the other layers may still stabilise a uniform state, but the film itself has negative stiffness and may divide into domains. At $D=-D_t$ the film field is $+|E_t|$. Equation (4) then fixes $|\psi|=d|E_t|-D_tl_m/\varepsilon_0-V_0$, and (2) gives

$$
N_{\min}=\frac{U(D_t)+p(0)}
{e\left(d|E_t|-D_tl_m/\varepsilon_0-V_0\right)}.
$$

Here $p(0)$ and $V_0$ depend on $N$. As a first estimate take $\zeta=0$ and $p(0)=0$. The bracket is $0.869-0.130+0.300=1.04$ V and $U(D_t)=1.50\times10^7\ \mathrm{J/m^3}$, so $N_{\min}\approx9.0\times10^{19}\ \mathrm{cm^{-3}}$. The full solution is $9.3\times10^{19}\ \mathrm{cm^{-3}}$. All rows of the table lie above it.

### (d) Width and height of the tunnel barrier

The barrier at the Fermi level is the region where the conduction-band edge is positive. At $3\times10^{20}\ \mathrm{cm^{-3}}$ the edges, in eV, are

$$
\begin{aligned}
D_-:&\quad E_L=0.420,\quad E_R=1.074,\\
D_+:&\quad E_L=0.774,\quad E_R=0.069.
\end{aligned}
$$

For $D_+$ the SrTiO₃ surface edge is $0.069-0.300=-0.231$ eV. It lies below the Fermi level, so the barrier is the 4.00 nm film alone. For $D_-$ the surface edge is $1.074-0.300=0.774$ eV. SrTiO₃ now adds 5.71 nm, and the barrier is 9.71 nm wide. Reversal from $D_+$ to $D_-$ therefore widens it by a factor 2.4.

The added 5.71 nm differs from $W=6.64$ nm because the two lengths answer different questions. $W$ measures missing electron charge, whereas the barrier ends where the band edge meets the Fermi level. Their order can reverse: at $1.5\times10^{20}\ \mathrm{cm^{-3}}$ the added barrier is 12.25 nm and $W$ is 11.24 nm.

The height changes too. The mean BaTiO₃ edge, $(E_L+E_R)/2$, is 0.42 eV for $D_+$ and 0.75 eV for $D_-$. To compare the effects, write the leading WKB transmission as $e^{-S}$, with

$$
S=2\kappa_0\int\sqrt{E_C(x)}\,dx,\qquad
\kappa_0=\frac{\sqrt{2m}}{\hbar}=4.29\ \mathrm{nm^{-1}\,eV^{-1/2}},
$$

where the integral covers $E_C>0$. In the film $E_C$ is linear, so $dx=d\,dE_C/(E_R-E_L)$ and

$$
S_f=\frac{2\kappa_0d}{E_R-E_L}\int_{E_L}^{E_R}\sqrt E\,dE
=\frac{4\kappa_0d}{3}\,
\frac{E_R^{3/2}-E_L^{3/2}}{E_R-E_L}.
$$

The prefactor is $22.9\ \mathrm{eV^{-1/2}}$. The final fractions are 1.286 and $0.940\ \mathrm{eV^{1/2}}$, giving $S_f=29.4$ for $D_-$ and 21.5 for $D_+$. Integration over the depleted SrTiO₃ adds $S_s=20.97$ for $D_-$ and nothing for $D_+$. Hence

$$
S_--S_+=(29.39-21.49)+20.97=28.87.
$$

The changed film profile supplies 7.90 and the added layer 20.97. At the Fermi level the added barrier is the larger effect. The two are linked, since $-e\psi$ raises both the SrTiO₃ edge and $E_R$.

A direct solution of the Schrödinger equation for these profiles, using a metal band 5 eV deep, gives $\ln T=-50.25$ and $-20.44$. The WKB values are $-50.36$ and $-21.49$. Halving the slice width from 0.02 to 0.01 nm changes $\ln T$ by less than $10^{-4}$. Most of the remaining difference comes from the prefactor omitted in $e^{-S}$. Each abrupt end of the barrier contributes a factor $4k\kappa/(k^2+\kappa^2)$, where $k$ is the wave number just outside and $\kappa$ the decay constant just inside. For $D_+$ both ends are abrupt, and the factors $1.36\times1.68=2.3$ add 0.83 to $\ln T$. For $D_-$ only the metal end is abrupt, and it adds 0.07.

In the doping scan $S_s$ falls from 45.5 at $1.5\times10^{20}$ to 3.3 at $10^{21}\ \mathrm{cm^{-3}}$. At the upper end the change of film profile contributes $24.40-20.67=3.73$, slightly more than the added layer. Width modulation is thus the larger term at moderate doping, and loses that position as the electrode becomes more metallic.

### (e) Conductance at 300 K and limits of the model

The Fermi-level exponent is insufficient. Assume that transverse momentum is conserved and that transmission depends on the normal energy $E$. For a small voltage $v$, the difference in occupation is $ev(-\partial f/\partial E_{\rm tot})$. The transverse density of states is constant for parabolic motion in two dimensions, and integration over transverse energy gives $f(E)$. The conductance is therefore

$$
g\propto\int_\zeta^\infty T(E)f(E)\,dE,\qquad
f(E)=\frac{1}{1+e^{E/k_BT}}.
$$

With $T(E)=1/(1+e^{S(E)})$, this gives $g_+/g_-=1.2\times10^6$, whereas the Fermi-level exponents alone would give $e^{28.87}\approx3\times10^{12}$. The ratio is good to about a factor of 2 within this model: the wave-equation transmission gives $2.0$, $1.5$ and $1.1\times10^6$ for metal band depths of 2, 5 and 10 eV, and the two-band decay constant introduced below gives $2.2\times10^6$.

The reason is thermal assistance. In the depleted state the integrand peaks at 0.704 eV, just below the SrTiO₃ surface edge of 0.774 eV. Reaching this energy costs $0.704/0.02585=27.2$ in the exponent. The part of the film above it contributes

$$
22.9\,\frac{(1.074-0.704)^{3/2}}{1.074-0.420}=7.9.
$$

The SrTiO₃ surface field is 0.348 V/nm, so the remaining SrTiO₃ barrier is about $0.07/0.348=0.2$ nm wide and contributes 0.3. The total is 35.4, well below 50.4 for tunnelling at the Fermi level.

Removing the SrTiO₃ barrier while holding the depleted-state film profile fixed raises $g_-$ by a factor 107. The ratio then becomes $1.1\times10^4$. At 300 K the film profile is thus the larger factor, and the depletion layer acts largely as an energy threshold. The 5.71 nm widening is real at the Fermi level, but most of the current avoids it. Over the doping scan the ratio falls from $10^{8.7}$ to $10^{1.5}$.

Several neglected effects can be sized for $3\times10^{20}\ \mathrm{cm^{-3}}$:

- **Quantised accumulation.** A triangular well with half the surface field and the heavy mass has a lowest level of 0.122 eV. The $D_+$ state disappears if $V_0$ is lowered by 0.281 V, so this estimate shifts the state without removing it. The shift is, however, larger than the margin $E_R=0.069$ eV, so the $D_+$ barrier is sensitive to it. A self-consistent Schrödinger–Poisson solution with a hard wall at the interface lowers $E_R$ to $-0.03$ eV and $S_+$ to 19.2, and raises the 300 K ratio from $10^{6.1}$ to about $10^{6.9}$. If the electrons may penetrate the 0.30 eV step, $E_R$ is about 0.05 eV, $S_+$ is 21.1 and the ratio is about $10^{6.3}$.
- **Anisotropic mass.** With the heavy mass throughout, the depleted exponent is multiplied by $\sqrt{10}$ and reaches 159. Direct tunnelling at the Fermi level is then carried by the light bands.
- **Interband tunnelling.** This channel is closed at zero bias. The band bending of 0.81 eV is below the gap of 3.2 eV, so no valence state in SrTiO₃ lines up with a conduction state. Even if a uniform field of 3.48 MV/cm, the largest magnitude in SrTiO₃, extended far enough to align them, tunnelling would be weak. A triangular barrier gives the exponent $4\kappa_0E_g^{3/2}/(3e|E_s|)=94$. A two-band decay constant $\kappa_0\sqrt{w(1-w/E_g)}$, with $w$ the depth below the conduction-band edge, gives 55. With a gap of 3.2 eV in both oxides, the same decay constant lowers the Fermi-level exponents from 50.4 and 21.5 to 45.4 and 19.8.
- **Discrete donors.** Their mean spacing is 1.49 nm, so $W$ spans between four and five spacings. Local thin spots could raise the current, which a uniform donor density cannot describe.
- **Switching and breakdown.** The film fields are 1.64 and 1.76 MV/cm, or 75% and 81% of the uniform switching field. They oppose the polarisation even at zero bias. The $D_+$ state is also only metastable, since its energy $\mathcal F$ lies $0.17\ \mathrm{J/m^2}$ above that of $D_-$. Domain nucleation may therefore destroy it without an applied voltage, so local stability does not guarantee retention. Fields of several MV/cm also make leakage and breakdown practical concerns.

The parameters describe a coherently strained film on heavily doped SrTiO₃. The polarisation is above the rough bulk BaTiO₃ value of $26\ \mu\mathrm{C/cm^2}$, as compressive strain favours, and the doping replaces about 2% of Ti by Nb. Trapped charge at a real interface would break an assumption of the model. A positive charge of $5\ \mu\mathrm{C/cm^2}$ at the BaTiO₃/SrTiO₃ interface, with the film's $D$ held fixed, reduces the SrTiO₃ surface displacement from 31.9 to $26.9\ \mu\mathrm{C/cm^2}$ in magnitude. By (2) and (3), $W$ falls by 1.0 nm to 5.6 nm and the bending falls from 0.81 to 0.51 V. If the film is allowed to respond, its $|D|$ rises to $34.4\ \mu\mathrm{C/cm^2}$ and the shifts are smaller: $W$ becomes 6.1 nm and the bending 0.65 V. The conductance ratio at 300 K still falls from $10^{6.1}$ to $10^{4.5}$. The calculated conductance ratio is therefore a model result that depends strongly on the interface, and not a prediction for a particular device.

## Computed results

```
Rough typical inputs; off = depleted, on = accumulated
T = 300 K; BaTiO3 thickness = 4.0 nm
Ps = 40 uC/cm2; BaTiO3 rel. permittivity = 40
SrTiO3 rel. permittivity = 300; beta = 7.0e+09 V m5/C3
Metal screening length = 0.005 nm
Metal barrier = 0.60 eV; band offset = 0.30 eV
Light, heavy, total DOS masses = 0.7, 7.0, 3.137 m_e
SrTiO3 gap = 3.2 eV; metal band depth = 5.0 eV
Doping scan: N(cm-3), W(nm), off/on potential(V), off/on width(nm)
1.5e+20 11.24 -0.989/0.209 16.25/4.00
2.0e+20 9.11 -0.928/0.202 12.91/4.00
3.0e+20 6.64 -0.813/0.192 9.71/4.00
5.0e+20 4.34 -0.646/0.179 7.11/4.00
1.0e+21 2.35 -0.441/0.161 5.16/4.00
Exponents: N(cm-3), off BaTiO3+SrTiO3, on total; log10(Gon/Goff)
1.5e+20 31.52+45.46 21.69; 8.70
2.0e+20 30.77+33.61 21.62; 7.71
3.0e+20 29.39+20.97 21.49; 6.07
5.0e+20 27.32+10.53 21.25; 4.00
1.0e+21 24.40+3.25 20.67; 1.51
Example doping = 3.0e+20 cm-3; zeta = -0.0389 eV
Alignment voltage = -0.3389 V
off: D = -31.93, P = -32.07 uC/cm2
off: BaTiO3 field = 1.636, SrTiO3 surface field = -3.480 MV/cm
off: metal drop = -0.180 V
off: BaTiO3 edges = 0.420, 1.074 eV
on: D = 30.86, P = 31.02 uC/cm2
on: BaTiO3 field = -1.764, SrTiO3 surface field = 3.219 MV/cm
on: metal drop = 0.174 V
on: BaTiO3 edges = 0.774, 0.069 eV
Off SrTiO3 edge at interface = 0.774 eV
Extra barrier width at Fermi level = 5.71 nm
Full-depletion surface potential = -0.8129 V
Turning D = 23.09 uC/cm2; turning field = 2.174 MV/cm
Single-domain doping limit = 9.32e+19 cm-3
Wave ln T off/on = -50.25/-20.44
Slice-halving shifts off/on = 1.0e-05/9.4e-05
Most weighted energy off/on at 300 K = 0.704/0.145 eV
300 K Gon/Goff = 1.17e+06
300 K ratio without depletion barrier = 1.09e+04
300 K reduction by depletion barrier = 1.07e+02
Off potential with constant permittivity = -0.538 V
Heavy-band triangular-well energy = 0.122 eV
On-state voltage reserve = 0.281 V
Off exponent for heavy mass = 159.3
Mean donor spacing = 1.49 nm
Interband exponent at maximum off field = 94.0
```
